\section*{Schottky Equilibrium and Fully Ionized Vacancy Concentrations in Hafnia}

A crystal of HfO$_2$ can create vacancies without any exchange with its surroundings, by moving complete formula units from its interior to its surface. This problem finds how many vacancies result, first for a general crystal and then for a sintered sputter target and a thin capacitor film.

Let $N$ be the number of formula units per volume, so that there are $N$ hafnium sites and $2N$ oxygen sites per volume. The vacancy concentrations are $c_H$ for hafnium and $c_O$ for oxygen. The corresponding vacant fractions of each sublattice are
\begin{equation}
x_H=\frac{c_H}{N},\qquad x_O=\frac{c_O}{2N}.
\label{fractions}
\end{equation}
The vacancies are fully ionized, distributed at random and, until part (f), non-interacting. Charges are counted relative to the perfect lattice, in units of the elementary charge $e$. Temperature and total pressure are fixed, and the crystal is in equilibrium.

\section*{(a) The reaction and its energy}

\textbf{Question.} Write the reaction that forms the vacancies. Does its Gibbs energy depend on the Fermi level, the electric potential or the oxygen pressure?

\textbf{Solution.} Removing Hf$^{4+}$ leaves a site of relative charge $-4$. Removing O$^{2-}$ leaves a site of relative charge $+2$. One formula unit contains one hafnium and two oxygens, so
\begin{equation}
\mathrm{Hf_{Hf}}+2\,\mathrm{O_O}\rightleftharpoons
V_{\mathrm{Hf}}^{4-}+2V_{\mathrm O}^{2+}
+\mathrm{HfO_2(surface)}.
\end{equation}
The charge created is $-4+2(2)=0$. The displaced atoms build one new formula unit at the surface, which adds one hafnium site and two oxygen sites to the crystal.

Let $\mu_{\rm Hf}$ and $\mu_{\rm O}$ be the atomic chemical potentials and $E_F$ the Fermi level. The formation energies of the separate vacancies are
\begin{align}
g_H&=g_H^0+\mu_{\rm Hf}-4E_F,\\
g_O&=g_O^0+\mu_{\rm O}+2E_F,
\end{align}
where $g_H^0$ and $g_O^0$ contain the remaining lattice terms. For one trio,
\begin{align}
g&=g_H+2g_O\nonumber\\
&=g_H^0+2g_O^0+(\mu_{\rm Hf}+2\mu_{\rm O})+(-4+4)E_F.
\end{align}
The Fermi level cancels. An electric potential $\phi$ adds $-4e\phi+2(2e\phi)=0$, so it cancels too. Equilibrium with solid hafnia fixes $\mu_{\rm Hf}+2\mu_{\rm O}=\mu_{\rm HfO_2}$. At a fixed Fermi level, a change of oxygen pressure therefore shifts $g_H$ and $g_O$ in opposite directions but leaves $g$ unchanged. Where the vacancies control the charge balance, the Fermi level moves with the pressure and almost cancels the separate shifts as well.

Here $g$ belongs to three well-separated vacancies. It includes vibrational entropy but not the entropy of choosing their sites, which is counted next.

\section*{(b) Equilibrium by counting}

\textbf{Question.} A crystal has $M$ hafnium atoms and $2M$ oxygen atoms. Find the equilibrium condition for the number $s$ of Schottky trios.

\textbf{Solution.} The atom numbers are fixed, but the number of sites grows with $s$. There are $L=M+s$ hafnium sites with $s$ vacancies, and $2L$ oxygen sites with $2s$ vacancies. The number of arrangements is
\begin{equation}
W=\frac{L!}{s!\,M!}\,\frac{(2L)!}{(2s)!\,(2M)!}.
\end{equation}
Apply Stirling's formula, $\ln n!\simeq n\ln n-n$. The linear terms cancel because $L=M+s$, leaving
\begin{align}
\ln W={}&L\ln L-s\ln s-M\ln M\nonumber\\
&+2L\ln(2L)-2s\ln(2s)-2M\ln(2M).
\end{align}
Since $dL/ds=1$ and $M$ is constant,
\begin{align}
\frac{d\ln W}{ds}
&=(\ln L+1)-(\ln s+1)\nonumber\\
&\quad+[2\ln(2L)+2]-[2\ln(2s)+2]\nonumber\\
&=-\ln\frac{s}{L}-2\ln\frac{2s}{2L}
=-\ln x_H-2\ln x_O .
\end{align}
The Gibbs energy is $G=G_0+sg-kT\ln W$. Setting its derivative to zero gives
\begin{equation}
g+kT(\ln x_H+2\ln x_O)=0,
\end{equation}
and therefore
\begin{equation}
\boxed{x_Hx_O^2=K,\qquad K=e^{-g/kT}.}
\label{product}
\end{equation}
This is a minimum: with $x_H=x_O=s/L$, the second derivative is $3kT(1/s-1/L)>0$.

No factors $1-x$ appear, because the growth of $L$ has been included. As a numerical test, $W e^{-sg/kT}$ was summed over $s$ for $M=4\times10^5$ and $g/kT=9$. The mean vacant fraction was $0.049787$, and $K^{1/3}$ is also $0.049787$.

\section*{(c) Does the product need equal vacant fractions?}

\textbf{Question.} In part (b) the two fractions were equal from the start. Put $A$ acceptors of relative charge $-1$ on hafnium sites and find what becomes of the product.

\textbf{Solution.} Now $L=M+A+s$. If $b$ is the number of oxygen vacancies, neutrality requires
\begin{equation}
2b=4s+A,\qquad b=2s+\frac A2 .
\end{equation}
The number of oxygen atoms, $2L-b=2M+3A/2$, does not change with $s$. The count becomes
\begin{equation}
W_A=\frac{L!}{s!\,A!\,M!}\,
\frac{(2L)!}{b!\,(2L-b)!}.
\end{equation}
When $s$ increases by one, $L$ increases by one and $b$ by two. The linear Stirling terms cancel again, so
\begin{align}
\frac{d\ln W_A}{ds}
&=\ln L-\ln s+2\ln(2L)-2\ln b\nonumber\\
&=-\ln x_H-2\ln x_O .
\end{align}
Equation~\eqref{product} survives, although the fractions now differ. With $a=A/L$,
\begin{equation}
x_O=\frac{b}{2L}=x_H+\frac a4 .
\label{acceptor}
\end{equation}
The product expresses equilibrium of the reaction, while the charge balance selects one point on the curve that it defines.

\section*{(d) Both concentrations in the undoped crystal}

\textbf{Question.} Convert the product to concentrations. Then find $c_H$ and $c_O$ when these vacancies alone maintain stoichiometry and neutrality.

\textbf{Solution.} Equations~\eqref{fractions} and~\eqref{product} give
\begin{equation}
c_Hc_O^2=(Nx_H)(2Nx_O)^2=4N^3K\equiv K_c .
\label{kc}
\end{equation}
The factor 4 comes from the two oxygen sites per formula unit, which are taken as equivalent. Monoclinic hafnia has two inequivalent oxygen sites. If a vacancy costs $\delta$ more on one of them and $g$ refers to the favoured one, the factor 4 becomes $(1+e^{-\delta/kT})^2$, which tends to 1 for $\delta\gg kT$ and lowers both concentrations found below by up to a factor $4^{-1/3}=0.63$.

Neutrality reads $-4c_H+2c_O=0$, so $c_O=2c_H$. Stoichiometry requires twice as many remaining oxygen atoms as hafnium atoms:
\begin{equation}
2N-c_O=2(N-c_H)\quad\Longrightarrow\quad c_O=2c_H .
\end{equation}
The two requirements are one condition, because all ions have fixed charges and no other charged species is present. The second equation needed for two unknowns is the product. Substitution gives
\begin{equation}
K_c=c_H(2c_H)^2=4c_H^3 ,
\end{equation}
so that
\begin{equation}
\boxed{\begin{aligned}
c_H&=(K_c/4)^{1/3}=N e^{-g/3kT},\\
c_O&=(2K_c)^{1/3}=2N e^{-g/3kT}.
\end{aligned}}
\label{answer}
\end{equation}
For the second line, $2(K_c/4)^{1/3}=(8K_c/4)^{1/3}$. The concentrations differ by a factor of two, but the vacant fractions are equal: $x_H=x_O=x_0=K^{1/3}$.

\section*{(e) Temperature, and numbers for a sputter target}

\textbf{Question.} What slope does $\ln x_0$ have against $1/kT$? Evaluate the concentrations at 1900 K for $g=7.5$ eV and a volume of $0.034$ nm$^3$ per formula unit.

\textbf{Solution.} Write $g=h-T\sigma$, with formation enthalpy $h$ and vibrational entropy $\sigma$ taken as constant. Then
\begin{equation}
\ln x_0=-\frac{h}{3kT}+\frac{\sigma}{3k},\qquad
\frac{d\ln x_0}{d(1/kT)}=-\frac h3 .
\end{equation}
The apparent activation energy is one third of the trio's enthalpy because three vacancies share it. For $h=7.5$ eV it is 2.5 eV.

At 1900 K, $kT=0.1637$ eV and $g/kT=45.81$. Hence
\begin{align}
x_0&=e^{-45.81/3}=2.34\times10^{-7},\\
N&=\frac{10^{21}}{0.034}\ \mathrm{cm^{-3}}
=2.94\times10^{22}\ \mathrm{cm^{-3}},\\
c_H&=Nx_0=6.9\times10^{15}\ \mathrm{cm^{-3}},\\
c_O&=2Nx_0=1.4\times10^{16}\ \mathrm{cm^{-3}}.
\end{align}
The value of $g$ is a rough model input and dominates the uncertainty of this ideal result. At the same temperature, $g=6$ eV gives $c_H=1.5\times10^{17}$ cm$^{-3}$ and $g=9$ eV gives $3.2\times10^{14}$ cm$^{-3}$. At fixed enthalpy, an additional vibrational entropy of $5k$ multiplies both concentrations by $e^{5/3}=5.3$.

\section*{(f) What the ideal result leaves out}

\textbf{Question.} Estimate the effects of acceptors, vacancy association, oxygen interstitials, screening and electronic carriers on the target.

\textbf{Solution.} \emph{Acceptors.} Combining \eqref{product} and \eqref{acceptor} gives $x_O=K/x_O^2+a/4$. For $a\gg4x_0$,
\begin{equation}
x_O\simeq\frac a4,\qquad x_H\simeq\frac{16K}{a^2}.
\end{equation}
The crossover $a=4x_0$ lies near 1 ppm. At 1 ppm the full equation multiplies $c_O$ by 1.5 and $c_H$ by 0.44. At 10 ppm the factors are 10.7 and 0.0087. Singly positive donors reverse the sign of $a$ in \eqref{acceptor} and favour hafnium vacancies instead.

\emph{Association.} Opposite charges attract. For a hafnium vacancy next to one oxygen vacancy, a screened point-charge estimate of the binding energy is
\begin{equation}
B=\frac{8e^2}{4\pi\varepsilon_0\varepsilon d}.
\end{equation}
With $d=0.21$ nm and relative permittivity $\varepsilon=25$, $B=2.19$ eV. Let $x_H$ and $x_O$ now denote isolated vacancies, for which \eqref{product} still holds. With seven neighbouring oxygen sites, the ratio of pairs to isolated hafnium vacancies is $w=7x_Oe^{B/kT}$. A pair has charge $-2$, so neutrality per formula unit is
\begin{equation}
4x_O=4x_H+2wx_H,\qquad x_O=x_H(1+w/2).
\end{equation}
Including larger clusters, with a repulsion of 0.77 eV between each two bound oxygen vacancies (point charges 0.30 nm apart), the isolated $c_O$ changes by a factor 1.18 and the isolated $c_H$ by 0.72. The total vacancy content, bound and isolated, is 1.64 times the ideal value. This total is 9.0 times the ideal value for $\varepsilon=20$ and 1.08 times for $\varepsilon=30$. For $\varepsilon=16$ the same estimate exceeds a thousand times the ideal value, so the ideal result would fail at so low a permittivity. Such a value is plausible for monoclinic hafnia, and the concentrations in part (e) should be read with this limit in mind. The effect also depends on $g$: for $\varepsilon=25$ the total is 8.8 times the ideal value at $g=6$ eV and 1.03 times at $g=9$ eV. Using the spread of neighbour distances in the monoclinic structure in place of single values changes 1.64 to about 1.56. A macroscopic permittivity is doubtful at neighbour distances, so these figures show sensitivity and do not bound the error.

\emph{Interstitials.} Moving a lattice oxygen to an interstitial site, with one such site per formula unit, gives in the dilute limit $x_ix_O=K_F=e^{-g_F/kT}$. The interstitial has charge $-2$, so $4x_O=4x_H+2x_i$, or
\begin{equation}
x_O=\frac{K}{x_O^2}+\frac{K_F}{2x_O}.
\end{equation}
For $g_F=5$ eV, $c_O$ rises by a factor 1.17 and $c_H$ falls to 0.74 of its ideal value. For $g_F=6$ eV both changes are below 0.1\%. The crossover lies near $g_F=2g/3=5$ eV. Below it interstitials control the charge balance, and $g_F=4$ eV multiplies $c_O$ by 15 and $c_H$ by 0.0045.

\emph{Screening.} Let $u=e\phi/kT$. In a slowly varying and weak potential, $|u|\ll1/4$, the vacancy charge density is
\begin{equation}
\rho=e(-4c_He^{4u}+2c_Oe^{-2u})
\simeq-e(16c_H+4c_O)u ,
\end{equation}
where neutrality removed the constant term. Poisson's equation, $\phi''=-\rho/\varepsilon_0\varepsilon$, becomes $u''=u/\lambda^2$ with
\begin{equation}
\lambda^2=\frac{\varepsilon_0\varepsilon kT}
{e^2(16c_H+4c_O)}
=\frac{\varepsilon_0\varepsilon kT}{24e^2c_H}.
\label{debye}
\end{equation}
This gives $\lambda=37$ nm in the target. The screening cloud around a charge $ze$ produces the potential $-ze/(4\pi\varepsilon_0\varepsilon\lambda)$ at its centre. Building up the charge gradually gives half the product of charge and potential, an energy $-z^2e^2/(8\pi\varepsilon_0\varepsilon\lambda)$. Summed over a trio, this lowers $g$ and raises both concentrations by about 4\%.

\emph{Carriers.} Let $n$ and $p$ be the electron and hole concentrations, with $np=n_i^2$. Releasing oxygen gas at pressure $P$ creates an oxygen vacancy and two electrons, so $n^2c_OP^{1/2}$ is constant at fixed temperature. Where vacancies control the charge, $c_O$ is nearly constant and $n\propto P^{-1/4}$. Require both $n$ and $p$ to stay below $\ell=0.01(2c_O)=2.7\times10^{14}$ cm$^{-3}$. Then $n$ may range from $n_i^2/\ell$ to $\ell$, and the allowed pressure ratio is
\begin{equation}
\left[\left(\frac{\ell}{n_i}\right)^2\right]^4
=\left(\frac{\ell}{n_i}\right)^8 .
\end{equation}
A rough hot gap of 5 eV and free-electron masses give $n_i=9.3\times10^{13}$ cm$^{-3}$ and a window of 3.7 decades. This window is sensitive to the inputs: with the same masses it closes when the gap falls to about 4.65 eV or when $g$ rises to about 8.0 eV, and heavier masses narrow or close it. The criterion is stricter than the charge balance needs, since only $n-p$ enters neutrality. Requiring only $|n-p|<\ell$ gives 4.1 decades for a gap of 5 eV and 1.7 decades for 4.65 eV. That range narrows as $n_i$ grows but does not close. Its position on the pressure scale requires the reduction energy, which is not specified here.

Full ionization is a further condition. An oxygen vacancy that captures one electron has two spin states, so $[V_{\rm O}^{+}]/[V_{\rm O}^{2+}]=2e^{-\Delta/kT}$, where $\Delta$ is the height of its level above the Fermi level. Keeping this ratio below 1\% needs $\Delta>kT\ln200=0.87$ eV. Neutral vacancies, which have captured two electrons, must be rare as well. This is a separate condition if the second electron is bound much more strongly than the first.

Among the cases listed in the numerical output, 10 ppm of acceptors has the largest effect on the isolated concentrations. At a permittivity of 16, association would have a larger one, and so would interstitials with $g_F=4$ eV.

\section*{(g) A thin capacitor film}

\textbf{Question.} Apply \eqref{answer} at 900 K to a film 10 nm thick and 100 nm on each side, keeping $g=7.5$ eV. Is the answer meaningful?

\textbf{Solution.} With $kT=0.0776$ eV, the formula gives $c_H=2.9\times10^8$ and $c_O=5.9\times10^8$ cm$^{-3}$. The volume is $10^5$ nm$^3=10^{-16}$ cm$^3$, so the bulk formula would assign it $2.9\times10^{-8}$ hafnium vacancies and $5.9\times10^{-8}$ oxygen vacancies on average. If Schottky trios are the only defects, a closed, neutral film of fixed composition can contain vacancies only as whole trios. Oxygen vacancies formed together with interstitials, as in part (f), are left out of the following estimates. With $M$ formula units, the statistical weight of one trio of non-interacting vacancies is $M(2M)^2K/2=2(Mx_0)^3$, which gives a mean of only about $5\times10^{-23}$ trios. Attraction changes this number greatly. A hafnium vacancy with two of its seven neighbouring oxygen sites vacant has the weight $21MKe^{(2B-R)/kT}$, where $R=0.77$ eV is the repulsion used in part (f). For $\varepsilon=25$ this is about $10^{-14}$, and it rises steeply at lower permittivity. In both of these estimates nearly every such film would contain no vacancies.

Equation~\eqref{debye} gives a formal Debye length of $1.2\times10^5$ nm, about $10^4$ times the thickness. These vacancies cannot enforce neutrality inside the film; charge on the electrodes can balance charge in the oxide. If the film can also exchange single ions with its surfaces or electrodes, the bulk condition $c_O=2c_H$ loses its basis. The mass-action product has a wider range: because the potential cancels from $g$, it still applies approximately to local mean concentrations in such a film if equilibrium is reached, $g$ is unchanged and the energy of charging the film with single ions is small compared with $kT$. The last condition is not well met here. Midway between metal electrodes a distance $D=10$ nm apart, the image attraction lowers the energy of a hafnium vacancy by $16e^2\ln2/(4\pi\varepsilon_0\varepsilon D)=0.06$ eV for $\varepsilon=25$, which is close to $kT$. For a whole trio the lowering is 1.5 times as large, which raises the product midway by a factor of about 3.4. Nearer an electrode the attraction is stronger and the error larger: the same image estimate gives a factor of about 90 at a distance of 1 nm. Nor does the product apply to the mean concentrations in a closed film that holds much less than one trio on average.

The target temperature and film dimensions are meant as roughly typical of ceramic sintering and memory capacitors. Real hafnia contains impurities, commonly including zirconium. Zirconium has the same charge as hafnium and does not enter the neutrality condition directly, but it can alter $g$. Trivalent dopants such as lanthanum do enter it. At a doping level of one per cent, $x_O\simeq a/4$ is about four orders of magnitude above the undoped target value at 1900 K, and dopant--vacancy association can no longer be assumed small. Films can also exchange oxygen with their electrodes or retain vacancies from deposition. Their vacancy content then depends on processing and transport, and \eqref{answer} should not be used to predict it. The numerical output below lists the values of the ideal bulk formula for both cases.

\section*{Numbers as computed}
\begin{verbatim}
Counting test: g/kT = 9.0, K = 1.23410e-04
Counting test: summed x = 0.049787
Counting test: K^(1/3) = 0.049787
Target temperature = 1900 K, kT = 0.16373 eV
Schottky Gibbs energy g = 7.5 eV
Volume per formula unit = 0.034 nm^3
Formula-unit density N = 2.9412e+22 cm^-3
g/kT = 45.8073, K = 1.2768e-20
Vacant site fraction x = 2.3373e-07
Concentration product K_c = 1.2995e+48 cm^-9
Hf vacancies c_H = 6.8744e+15 cm^-3
O vacancies c_O = 1.3749e+16 cm^-3
For g = 6 eV: c_H = 1.457e+17, c_O = 2.914e+17 cm^-3
For g = 9 eV: c_H = 3.243e+14, c_O = 6.486e+14 cm^-3
Slope of ln x against 1/kT = -2.5000 eV
Entropy +5 k multiplies x by 5.294
Factors on free c_O and free c_H from neglected effects:
  acceptors 1 ppm: 1.509, 0.4392
  acceptors 10 ppm: 10.7, 0.008726
  interstitials, g_F=5 eV: 1.165, 0.7363
  interstitials, g_F=6 eV: 1, 0.9993
  association, eps=20: 3.959, 0.06381
  association, eps=25: 1.179, 0.7198
  association, eps=30: 1.019, 0.9625
  Debye-Hueckel attraction: 1.039, 1.039
Largest factor among these cases: acceptors 10 ppm
Association distances: Hf-O 0.21, O-O 0.30 nm
Oxygen neighbours of one Hf site = 7
eps=20: attraction 2.743 eV, repulsion 0.960 eV
eps=20: total/ideal vacancy content = 9.013
eps=25: attraction 2.194 eV, repulsion 0.768 eV
eps=25: total/ideal vacancy content = 1.642
eps=30: attraction 1.829 eV, repulsion 0.640 eV
eps=30: total/ideal vacancy content = 1.076
Permittivity used for screening = 25
Target Debye length = 37.03 nm
Gap used at target temperature = 5.0 eV
Intrinsic carrier density = 9.348e+13 cm^-3
Carrier limit, 1% of 2*c_O = 2.750e+14 cm^-3
Oxygen-pressure window = 3.75 decades
Level margin for V_O(+)/V_O(2+) = 1%: 0.867 eV
Film temperature = 900 K, kT = 0.07756 eV
Film thickness = 10 nm, square side = 100 nm
Film formal c_H = 2.945e+08, c_O = 5.891e+08 cm^-3
Film formal Hf-vacancy count = 2.945e-08
Film formal O-vacancy count = 5.891e-08
Film formal Debye length = 1.231e+05 nm
Film Debye length/thickness = 1.231e+04
\end{verbatim}
